**Second-order metal spin splitting of the dz2 state at K**

The program treats $E_\uparrow-E_\downarrow=\tfrac32\lambda^2w(g_--g_+)$, where $\lambda$ is the metal spin-orbit energy and $w$ the $d_{z^2}$ weight of the conduction state. The quantities $g_\pm$ are sums over mirror-odd states of their $m=\pm1$ $d$ weight divided by their energy above the conduction state. It builds an 11-orbital Hamiltonian bond by bond, adds spin, and diagonalizes it. It asserts the atomic matrix elements, the closed formulas for the conduction energy, $w$ and $g_\pm$, and the second- and third-order splittings. It also asserts that the splitting vanishes without spin-flip terms or without metal–chalcogen hopping, that it reverses at −K, and that the chalcogen first-order term has the stated form. The round parameters resemble monolayer MoS2 only in the separation of the valence and conduction states at K, not in the conduction mass or in the bands away from K. For them, second order gives 1.01 meV and diagonalization 1.03 meV. With chalcogen spin-orbit coupling included the splitting is −3.98 meV, which differs from the sum of the separate contributions. Without p–p hopping the metal term changes sign, to −2.98 meV in second order.

## Check in Python

```python
"""Spin splitting of the dz2 conduction state at K of an MX2 monolayer.

Result under test (metal spin-orbit term lam * L.S, second order in lam):
    E_up - E_down = (3/2) lam^2 w (g_minus - g_plus)
w       : dz2 weight of the spinless conduction state, energy Ec
g_plus  : sum over mirror-odd states n of |<d,m=+1|n>|^2 / (E_n - Ec)
g_minus : the same for m=-1
The closed formulas for w and g are compared with diagonalization of an
11-orbital (22 with spin) two-centre Hamiltonian built bond by bond.
Energies in eV, lengths in nm. K = (4 pi / 3a, 0).
"""
import numpy as np
from scipy import constants as const

A_LAT, HEIGHT = 0.316, 0.156          # lattice constant, X height above M
RADIUS = A_LAT / np.sqrt(3)
BOND = np.hypot(RADIUS, HEIGHT)
K = np.array([4 * np.pi / (3 * A_LAT), 0.0])
MODEL = dict(e0=-0.2, e2=-0.8, e1=0.0, ep=-3.0,
             pds=2.2, pdp=-0.7, dds=-0.6, ddp=0.3, ddd=0.0,
             pps=0.8, ppp=-0.2)
LAM_M, LAM_X = 0.08, 0.05             # metal and chalcogen spin-orbit energies

# d orbitals as normalized symmetric traceless tensors: z2, x2-y2, xy, xz, yz
Q = np.zeros((5, 3, 3))
Q[0] = np.diag([-1, -1, 2]) / np.sqrt(6)
Q[1] = np.diag([1, -1, 0]) / np.sqrt(2)
for i, (a, b) in enumerate([(0, 1), (0, 2), (1, 2)]):
    Q[i + 2, a, b] = Q[i + 2, b, a] = 1 / np.sqrt(2)

# Angular momentum from -i r x grad acting on the Cartesian functions
LP = np.zeros((3, 3, 3), complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    LP[a, b, c], LP[a, c, b] = -1j, 1j
LD = np.array([[[np.trace(Q[i] @ (l @ Q[j] - Q[j] @ l)) for j in range(5)]
                for i in range(5)] for l in LP])
SPIN = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2


def pd_bond(u, p):
    qu = Q @ u
    s = qu @ u
    return (p['pds'] * np.sqrt(1.5) * np.outer(s, u)
            + p['pdp'] * np.sqrt(2) * (qu - np.outer(s, u)))


def dd_bond(u, p):
    qu = Q @ u
    s = qu @ u
    sig = 1.5 * np.outer(s, s)
    pi = 2 * (qu @ qu.T - np.outer(s, s))
    return p['dds'] * sig + p['ddp'] * pi + p['ddd'] * (np.eye(5) - sig - pi)


def pp_bond(u, p):
    uu = np.outer(u, u)
    return p['pps'] * uu + p['ppp'] * (np.eye(3) - uu)


def hamiltonian(k, p, field=0.0):
    """Orbitals: five d, p of upper X, p of lower X; field in V/nm."""
    h = np.zeros((11, 11), complex)
    h[:5, :5] = np.diag([p['e0'], p['e2'], p['e2'], p['e1'], p['e1']])
    tops = [(slice(5, 8), 1), (slice(8, 11), -1)]
    for sl, side in tops:
        h[sl, sl] = np.eye(3) * (p['ep'] + side * field * HEIGHT)
        for ang in np.pi / 6 + 2 * np.pi / 3 * np.arange(3):
            r = np.array([RADIUS * np.cos(ang), RADIUS * np.sin(ang),
                          side * HEIGHT])
            t = pd_bond(r / BOND, p) * np.exp(1j * k @ r[:2])
            h[:5, sl] += t
            h[sl, :5] += t.conj().T
    for ang in np.pi / 3 * np.arange(6):
        u = np.array([np.cos(ang), np.sin(ang), 0.0])
        ph = np.exp(1j * A_LAT * k @ u[:2])
        h[:5, :5] += ph * dd_bond(u, p)
        for sl, _ in tops:
            h[sl, sl] += ph * pp_bond(u, p)
    vertical = pp_bond(np.array([0.0, 0.0, 1.0]), p)
    h[5:8, 8:11] += vertical
    h[8:11, 5:8] += vertical
    return h


def splitting(k, p, lam_m, lam_x=0.0, parts=(1, 1, 1), field=0.0):
    """Signed E_up - E_down of the dz2-like state by full diagonalization."""
    h0 = hamiltonian(k, p, field)
    _, v = np.linalg.eigh(h0)
    c = v[:, np.argmax(abs(v[0]) ** 2)]
    h = np.kron(h0, np.eye(2)).astype(complex)
    for ax in range(3):
        l = np.zeros((11, 11), complex)
        l[:5, :5] = lam_m * LD[ax]
        l[5:8, 5:8] = l[8:, 8:] = lam_x * LP[ax]
        h += parts[ax] * np.kron(l, SPIN[ax])
    e, u = np.linalg.eigh(h)
    ref = np.array([np.kron(c, [1, 0]), np.kron(c, [0, 1])])
    overlap = ref.conj() @ u
    pick = np.argsort(np.sum(abs(overlap) ** 2, axis=0))[-2:]
    w, _, x = np.linalg.svd(overlap[:, pick])
    rot = w @ x                        # closest unitary, safe if degenerate
    eff = rot @ np.diag(e[pick]) @ rot.conj().T
    return (eff[0, 0] - eff[1, 1]).real


def closed_form(p):
    """Ec, w, g_plus, g_minus and hybridization energies at K."""
    l, n = RADIUS / BOND, HEIGHT / BOND
    s, t = p['pds'], p['pdp']
    v0 = 3 * l * ((n**2 - l**2 / 2) * s - np.sqrt(3) * n**2 * t)
    vp = 3 * l * (np.sqrt(3) * n**2 * s + (1 - 2 * n**2) * t)
    vm = 3 / np.sqrt(2) * l**2 * n * (np.sqrt(3) * s - 2 * t)
    d0 = p['e0'] - 0.75 * (p['dds'] + 3 * p['ddd'])
    d1 = p['e1'] - 1.5 * (p['ddp'] + p['ddd'])
    flat = p['ep'] - 1.5 * (p['pps'] + p['ppp'])
    p_even, p_odd = flat + p['ppp'], flat - p['ppp']
    z_odd = p['ep'] - 3 * p['ppp'] + p['pps']
    ec = (d0 + p_even) / 2 + np.hypot((d0 - p_even) / 2, v0)
    w = 1 / (1 + (v0 / (ec - p_even)) ** 2)
    gp = 1 / (d1 + vp**2 / (ec - z_odd) - ec)
    gm = 1 / (d1 + vm**2 / (ec - p_odd) - ec)
    return dict(ec=ec, w=w, gp=gp, gm=gm, v0=v0, vp=vp, vm=vm,
                d0=d0, d1=d1, p_even=p_even, p_odd=p_odd, z_odd=z_odd)


def second_order(p, lam):
    f = closed_form(p)
    return 1.5 * lam**2 * f['w'] * (f['gm'] - f['gp'])


# Atomic matrix elements from the differential definition of L
D_PLUS = np.array([0, 0, 0, -1, -1j]) / np.sqrt(2)
D_MINUS = np.array([0, 0, 0, 1, -1j]) / np.sqrt(2)
D_ZERO = np.array([1, 0, 0, 0, 0], complex)
assert np.allclose(LD[0] @ LD[1] - LD[1] @ LD[0], 1j * LD[2])
assert np.allclose(LD[2] @ D_PLUS, D_PLUS)
assert np.allclose(LD[2] @ D_MINUS, -D_MINUS)
assert np.allclose(LD[2] @ D_ZERO, 0)
ls = sum(np.kron(LD[i], SPIN[i]) for i in range(3))
UP, DOWN = np.array([1, 0]), np.array([0, 1])


def element(bra, sb, ket, sk):
    return np.vdot(np.kron(bra, sb), ls @ np.kron(ket, sk))


amp_up = abs(element(D_PLUS, DOWN, D_ZERO, UP))
amp_down = abs(element(D_MINUS, UP, D_ZERO, DOWN))
assert np.allclose([amp_up, amp_down], np.sqrt(1.5))
assert abs(element(D_MINUS, DOWN, D_ZERO, UP)) < 1e-12
shift_p = element(D_PLUS, DOWN, D_PLUS, DOWN).real
shift_m = element(D_MINUS, UP, D_MINUS, UP).real
assert np.allclose([shift_p, shift_m], -0.5)

# Spinless states at K against the closed two-level formulas
f = closed_form(MODEL)
energy, vec = np.linalg.eigh(hamiltonian(K, MODEL))
ic = int(np.argmax(abs(vec[0]) ** 2))
assert ic == 7                         # seven filled bands lie below
assert abs(energy[ic] - f['ec']) < 1e-10
assert abs(abs(vec[0, ic]) ** 2 - f['w']) < 1e-10
assert np.max(abs(vec[1:5, ic])) < 1e-10   # no other metal orbital mixes in
others = [n for n in range(11) if n != ic]
wt = {m: abs(d.conj() @ vec[:5]) ** 2 for m, d in
      [('+1', D_PLUS), ('-1', D_MINUS)]}
g_sum = {m: sum(wt[m][n] / (energy[n] - energy[ic]) for n in others)
         for m in wt}
assert abs(g_sum['+1'] - f['gp']) < 1e-9
assert abs(g_sum['-1'] - f['gm']) < 1e-9

# Second and third order against full diagonalization
small = 0.004
no_pp = dict(MODEL, pps=0.0, ppp=0.0)
for model in (MODEL, no_pp):
    assert abs(splitting(K, model, small) / second_order(model, small) - 1) < 0.01


def third_order(lam):
    return 0.75 * lam**3 * f['w'] * (f['gm'] ** 2 - f['gp'] ** 2)


rest = splitting(K, MODEL, small) - second_order(MODEL, small)
assert abs(rest / third_order(small) - 1) < 0.05
full = splitting(K, MODEL, LAM_M)
two = second_order(MODEL, LAM_M)
three = two + third_order(LAM_M)
assert abs(full - two) < 0.1 * abs(full)
assert abs(full - three) < abs(full - two)

# Causes: spin flip, broken inversion, valley
only_z = splitting(K, MODEL, LAM_M, parts=(0, 0, 1))
only_flip = splitting(K, MODEL, LAM_M, parts=(1, 1, 0))
assert abs(only_z) < 1e-11
assert abs(only_flip / two - 1) < 0.05
no_pd = dict(MODEL, pds=0.0, pdp=0.0)
inversion = splitting(K, no_pd, LAM_M)
assert abs(inversion) < 1e-11
other_valley = splitting(-K, MODEL, LAM_M)
assert abs(other_valley + full) < 1e-11

# Neglected effects for the numbers of the example
tiny = 1e-4
x_first = -LAM_X * (1 - f['w'])
x_check = splitting(K, MODEL, 0.0, tiny) / tiny * LAM_X
assert abs(x_check / x_first - 1) < 0.01
x_only = splitting(K, MODEL, 0.0, LAM_X)
combined = splitting(K, MODEL, LAM_M, LAM_X)
TEMP, MASS, DENSITY = 300.0, 0.5, 1e12          # K, electron masses, cm^-2
kt = const.k * TEMP / const.e
h2m = const.hbar**2 / const.m_e / const.e * 1e18     # eV nm^2
q_th = np.sqrt(2 * MASS * kt / h2m)
ring = [splitting(K + q_th * np.array([np.cos(t), np.sin(t)]), MODEL, LAM_M)
        for t in 2 * np.pi * np.arange(24) / 24]
field_change = splitting(K, MODEL, LAM_M, field=0.1) - full
fermi = np.pi * h2m * DENSITY * 1e-14 / MASS    # one spin band in two valleys


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show('lattice constant', A_LAT, 'nm', 3)
show('X height', HEIGHT, 'nm', 3)
show('M-X bond', BOND, 'nm')
print('onsite dz2, d(x2-y2,xy), d(xz,yz), p:',
      *[MODEL[s] for s in ('e0', 'e2', 'e1', 'ep')], 'eV')
print('pd sigma, pi:', MODEL['pds'], MODEL['pdp'], 'eV')
print('dd sigma, pi, delta:', *[MODEL[s] for s in ('dds', 'ddp', 'ddd')], 'eV')
print('pp sigma, pi:', MODEL['pps'], MODEL['ppp'], 'eV')
print('spin-orbit metal, chalcogen:', LAM_M, LAM_X, 'eV')
show('bond sine l', RADIUS / BOND)
show('bond cosine n', HEIGHT / BOND)
show('flip amplitude / lambda', amp_up)
for key, name in [('d0', 'shifted dz2 level'), ('d1', 'shifted d(+-1) level'),
                  ('p_even', 'even p(-1) level'), ('z_odd', 'odd pz level'),
                  ('p_odd', 'odd p(+1) level'), ('v0', 'V0'),
                  ('vp', 'V+'), ('vm', 'V-')]:
    show(name, f[key], 'eV')
show('valence energy at K', energy[ic - 1], 'eV')
show('conduction energy Ec', f['ec'], 'eV')
show('next even level above Ec', energy[ic + 1], 'eV')
show('dz2 weight w', f['w'])
for m in wt:
    for n in np.where(wt[m] > 1e-6)[0]:
        print(f"odd state m={m}: E = {energy[n]:.4f} eV, d weight = {wt[m][n]:.4f}")
show('g+', f['gp'], '1/eV')
show('g-', f['gm'], '1/eV')
show('effective level E+ = Ec+1/g+', f['ec'] + 1 / f['gp'], 'eV')
show('effective level E- = Ec+1/g-', f['ec'] + 1 / f['gm'], 'eV')
show('second-order shift, up', -1.5e3 * LAM_M**2 * f['w'] * f['gp'], 'meV')
show('second-order shift, down', -1.5e3 * LAM_M**2 * f['w'] * f['gm'], 'meV')
show('splitting, second order', two * 1e3, 'meV')
show('splitting, through third order', three * 1e3, 'meV')
show('splitting, diagonalized', full * 1e3, 'meV')
show('splitting, flip terms only', only_flip * 1e3, 'meV')
print(f"LzSz only: {only_z*1e3:.1e} meV; no M-X hopping: {inversion*1e3:.1e} meV")
show('splitting at -K', other_valley * 1e3, 'meV')
show('chalcogen first-order term', x_first * 1e3, 'meV')
show('chalcogen only, diagonalized', x_only * 1e3, 'meV')
show('metal and chalcogen together', combined * 1e3, 'meV')
print(f"thermal q ({TEMP:.0f} K, mass {MASS}): {q_th:.3f} 1/nm; kT = {kt*1e3:.2f} meV")
print(f"metal splitting at thermal q: mean {np.mean(ring)*1e3:.3f},",
      f"range {min(ring)*1e3:.3f} to {max(ring)*1e3:.3f} meV")
print(f"change by 1 MV/cm: {field_change*1e3:.2e} meV")
print(f"Fermi energy at {DENSITY:.0e} cm^-2, one spin band: {fermi*1e3:.3f} meV")
for e1 in (-0.5, 0.5):
    show(f'second order with d(xz,yz) onsite {e1} eV',
         second_order(dict(MODEL, e1=e1), LAM_M) * 1e3, 'meV')
show('second order without p-p hopping', second_order(no_pp, LAM_M) * 1e3, 'meV')
print(f"lambda 0.20 eV: second order {second_order(MODEL, 0.2)*1e3:.3f},",
      f"diagonalized {splitting(K, MODEL, 0.2)*1e3:.3f} meV")
print('OK')
```

Printed output:

```
lattice constant: 0.316 nm
X height: 0.156 nm
M-X bond: 0.2400 nm
onsite dz2, d(x2-y2,xy), d(xz,yz), p: -0.2 -0.8 0.0 -3.0 eV
pd sigma, pi: 2.2 -0.7 eV
dd sigma, pi, delta: -0.6 0.3 0.0 eV
pp sigma, pi: 0.8 -0.2 eV
spin-orbit metal, chalcogen: 0.08 0.05 eV
bond sine l: 0.7600
bond cosine n: 0.6499
flip amplitude / lambda: 1.2247
shifted dz2 level: 0.2500 eV
shifted d(+-1) level: -0.4500 eV
even p(-1) level: -4.1000 eV
odd pz level: -1.6000 eV
odd p(+1) level: -3.7000 eV
V0: 1.8373 eV
V+: 3.4216 eV
V-: 4.1494 eV
valence energy at K: -0.5669 eV
conduction energy Ec: 0.9222 eV
next even level above Ec: 1.3268 eV
dz2 weight w: 0.8820
odd state m=+1: E = -4.4946 eV, d weight = 0.4171
odd state m=+1: E = 2.4446 eV, d weight = 0.5829
odd state m=-1: E = -6.5313 eV, d weight = 0.3177
odd state m=-1: E = 2.3813 eV, d weight = 0.6823
g+: 0.3058 1/eV
g-: 0.4250 1/eV
effective level E+ = Ec+1/g+: 4.1918 eV
effective level E- = Ec+1/g-: 3.2751 eV
second-order shift, up: -2.5895 meV
second-order shift, down: -3.5985 meV
splitting, second order: 1.0089 meV
splitting, through third order: 1.0384 meV
splitting, diagonalized: 1.0345 meV
splitting, flip terms only: 1.0047 meV
LzSz only: 1.0e-12 meV; no M-X hopping: 2.8e-13 meV
splitting at -K: -1.0345 meV
chalcogen first-order term: -5.9020 meV
chalcogen only, diagonalized: -5.9264 meV
metal and chalcogen together: -3.9836 meV
thermal q (300 K, mass 0.5): 0.582 1/nm; kT = 25.85 meV
metal splitting at thermal q: mean 1.339, range 1.158 to 1.519 meV
change by 1 MV/cm: -2.46e-04 meV
Fermi energy at 1e+12 cm^-2, one spin band: 4.788 meV
second order with d(xz,yz) onsite -0.5 eV: 1.5125 meV
second order with d(xz,yz) onsite 0.5 eV: 0.7217 meV
second order without p-p hopping: -2.9797 meV
lambda 0.20 eV: second order 6.306, diagonalized 6.604 meV
OK
```
